# Adiabatic and isothermal dielectric slopes at a continuous ferroelectric transition: a program that tests the result

```python
"""Adiabatic and isothermal inverse susceptibility of a ferroelectric.

Free energy per volume: F = F0(T) + a0 (T-Tc) P^2/2 + b P^4/4.
P: polarization, E = dF/dP: field, S = -dF/dT: entropy per volume,
C_P = -T F0'': heat capacity per volume at constant polarization.
Result under test: at zero bias, just below Tc, the slope magnitude of
dE/dP against T is 2 a0 at fixed T and 2 a0 + Tc a0^3/(b C_P) at fixed S;
above Tc both slopes are a0.
Material numbers are rough values in the regime of Sn2P2S6.
All internal quantities are in SI units.
"""
import numpy as np
from mpmath import mp, mpf
from scipy.constants import epsilon_0, k as k_B
from scipy.integrate import quad
from scipy.linalg import solve_banded

mp.dps = 40
TC = 337.0          # K
A0 = 1.6e6          # m/(F K)
B = 7.4e8           # J m^5/C^4
GAMMA = 3.5e10      # J m^9/C^6, used only to size the neglected term
CP = 1.8e6          # J/(m^3 K)
OFFSET = 0.1        # K, distance from Tc
PROBE = 10.0        # V/m
THICKNESS = 1e-3    # m
KAPPA = 0.5         # W/(m K)
FREQ = 1e3          # Hz


class Crystal:
    """All responses are obtained numerically from the free energy."""

    def __init__(self, sextic=0.0, cp_trend=0.0):
        self.sextic = sextic
        self.cp_trend = cp_trend   # C_P(T) = CP [1 + trend (T-Tc)/Tc]

    def free_energy(self, T, P):
        c = self.cp_trend
        background = -CP * ((1 - c) * (T * mp.log(T / TC) - T + TC)
                            + c * (T - TC)**2 / (2 * TC))
        return (background + A0 * (T - TC) * P**2 / 2 + B * P**4 / 4
                + self.sextic * P**6 / 6)

    def field(self, T, P):
        return mp.diff(lambda p: self.free_energy(T, p), P)

    def entropy(self, T, P):
        return -mp.diff(lambda t: self.free_energy(t, P), T)

    def stiffness(self, T, P):
        return mp.diff(lambda p: self.free_energy(T, p), P, 2)

    def equilibrium(self, T, bias=0):
        P = mpf('0.3')   # start above the largest root
        for _ in range(80):
            P -= (self.field(T, P) - bias) / self.stiffness(T, P)
        assert self.stiffness(T, P) > 0
        return P

    def temperature_on_adiabat(self, P, S_fixed, T_start):
        T = T_start
        for _ in range(6):
            dS_dT = -mp.diff(lambda t: self.free_energy(t, P), T, 2)
            T -= (self.entropy(T, P) - S_fixed) / dS_dT
        return T

    def response(self, T, bias=0):
        """Return P, isothermal dE/dP and adiabatic dE/dP."""
        P = self.equilibrium(T, bias)
        S_fixed = self.entropy(T, P)
        step = mpf('1e-10')
        fields = []
        for p in (P - step, P + step):
            t = self.temperature_on_adiabat(p, S_fixed, T)
            fields.append(self.field(t, p))
        return P, self.stiffness(T, P), (fields[1] - fields[0]) / (2 * step)

    def heat_capacity_zero_field(self, T):
        h = mpf('1e-8')
        s_hi = self.entropy(T + h, self.equilibrium(T + h))
        s_lo = self.entropy(T - h, self.equilibrium(T - h))
        return T * (s_hi - s_lo) / (2 * h)


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


crystal = Crystal()
Tc = mpf(TC)

# Ferroelectric state, including points well away from Tc
for tau in (mpf('0.001'), mpf('0.1'), mpf(5)):
    T = Tc - tau
    P, x_t, x_s = crystal.response(T)
    assert close(P**2, A0 * tau / B, 1e-10)
    assert close(x_t, 2 * A0 * tau, 1e-10)
    assert close(x_s, tau * (2 * A0 + T * A0**3 / (B * CP)), 1e-8)

# A heat capacity that varies with temperature
trend = 0.3
varying = Crystal(cp_trend=trend)
T = Tc - 5
_, _, x_s = varying.response(T)
cp_here = CP * (1 + trend * (T - TC) / TC)
assert close(x_s, 5 * (2 * A0 + T * A0**3 / (B * cp_here)), 1e-8)

# Limiting slopes on both sides of Tc, from differences
h = mpf('1e-5')
slope_formula = 2 * A0 + TC * A0**3 / (B * CP)
below = [varying.response(Tc - n * h) for n in (1, 2)]
above = [varying.response(Tc + n * h) for n in (1, 2)]
slope_t = (below[1][1] - below[0][1]) / h
slope_s = (below[1][2] - below[0][2]) / h
para_t = (above[1][1] - above[0][1]) / h
para_s = (above[1][2] - above[0][2]) / h
assert close(slope_t, 2 * A0, 1e-8)
assert close(slope_s, slope_formula, 1e-6)
assert close(para_t, A0, 1e-8) and close(para_s, A0, 1e-8)

# Bias field above Tc: nonzero P brings the adiabatic term back
BIAS = 1000.0
T_up = Tc + OFFSET
P_b, xb_t, xb_s = crystal.response(T_up, BIAS)
assert close(xb_s - xb_t, T_up * A0**2 * P_b**2 / CP, 1e-7)
assert xb_s > 1.01 * xb_t

# Working point and heat-capacity relation
T0 = Tc - OFFSET
P0, X_T, X_S = crystal.response(T0)
C_E = crystal.heat_capacity_zero_field(T0)
assert close(C_E, CP + T0 * A0**2 / (2 * B), 1e-8)
assert close(X_S / X_T, C_E / CP, 1e-8)
slope_wrong = 2 * A0 + TC * A0**3 / (B * C_E)
assert slope_wrong < slope_formula

# Finite probe field on the nonlinear adiabat
dP = PROBE / X_S
T_probe = crystal.temperature_on_adiabat(P0 + dP, crystal.entropy(T0, P0), T0)
dT = T_probe - T0
nonlinearity = crystal.field(T_probe, P0 + dP) / PROBE - 1
thermal_field = A0 * P0 * dT
assert close(dT, T0 * A0 * P0 * dP / CP, 0.01)   # second order in dP
assert close(thermal_field / PROBE, 1 - X_T / X_S, 0.01)

# Neglected sixth-order term
sextic_crystal = Crystal(sextic=GAMMA)
sextic_change = {}
for tau in (OFFSET, 1.0):
    plain = crystal.response(Tc - tau)
    full = sextic_crystal.response(Tc - tau)
    sextic_change[tau] = [100 * (full[i] / plain[i] - 1) for i in (1, 2)]


# Heat loss through electrodes held at fixed temperature
def adiabatic_fraction(freq):
    z = THICKNESS / 2 * np.sqrt(2j * np.pi * freq * CP / KAPPA)
    return 1 - np.tanh(z) / z


def fraction_from_heat_equation(freq, cells=4000):
    dx = THICKNESS / cells
    source = 2j * np.pi * freq * CP * dx**2 / KAPPA
    bands = np.zeros((3, cells - 1), dtype=complex)
    bands[0, 1:] = -1
    bands[1] = 2 + source
    bands[2, :-1] = -1
    theta = solve_banded((1, 1), bands, np.full(cells - 1, source))
    return theta.sum() / cells


LOW_FREQ = 0.01
for freq in (LOW_FREQ, 1.0, FREQ):
    exact = adiabatic_fraction(freq)
    assert abs(fraction_from_heat_equation(freq) - exact) < 1e-3 * abs(exact)
frac_low, frac_high = adiabatic_fraction(LOW_FREQ), adiabatic_fraction(FREQ)

# Electrode dead layer in series
DEAD, EPS_DEAD = 1e-9, 10.0
dead_offset = DEAD / (THICKNESS * epsilon_0 * EPS_DEAD)

# Fluctuation estimate above Tc: stiffness of mode q is
# a + gradient q^2 + dipolar cos^2(angle); with the factor k_B T held
# fixed, the slope loses a fraction 3 b k_B T times the integral of
# d^3q/(2 pi)^3 over stiffness squared. The temperature dependence of that
# factor, left out here, raises the slope by a comparable amount, so the
# net loss is smaller.
GRADIENT, EPS_BACK, CELL = 1e-10, 10.0, 0.7e-9
dipolar = 1 / (epsilon_0 * EPS_BACK)
cutoff = np.pi / CELL


def slope_loss_quadrature(distance):
    a = A0 * distance
    ratio = dipolar / a
    x_max = cutoff * np.sqrt(GRADIENT / a)

    def shell(log_x):
        x = np.exp(log_x)
        s = 1 + x * x
        angular = quad(lambda c: 1 / (s + ratio * c * c)**2, 0, 1,
                       points=[np.sqrt(s / ratio)], epsabs=0,
                       epsrel=1e-8, limit=200)[0]
        return x**3 * angular

    total = quad(shell, np.log(1e-4), np.log(x_max), epsabs=0,
                 epsrel=1e-6, limit=200)[0]
    prefactor = 3 * B * k_B * TC / (2 * np.pi**2 * GRADIENT**1.5 * a**0.5)
    return prefactor * total


def slope_loss_logarithm(distance):
    x = cutoff * np.sqrt(GRADIENT / (A0 * distance))
    scale = 3 * B * k_B * TC / (8 * np.pi * dipolar**0.5 * GRADIENT**1.5)
    return scale * (np.arcsinh(x) - x / np.sqrt(1 + x * x))


loss_near, loss_far = (slope_loss_quadrature(d) for d in (OFFSET, 1.0))
assert close(loss_near, slope_loss_logarithm(OFFSET), 0.01)
assert close(loss_far, slope_loss_logarithm(1.0), 0.01)


def show(label, value, unit, digits=4):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


print("INPUTS (rough values, Sn2P2S6 regime)")
show("Tc", TC, "K")
show("a0", A0, "m/(F K)")
show("b", B, "J m^5/C^4")
show("C_P at constant polarization", CP / 1e6, "J/(cm^3 K)")
show("distance from Tc", OFFSET, "K")
show("probe field", PROBE / 100, "V/cm")
show("crystal thickness", THICKNESS * 1e3, "mm")
print("SLOPES OF INVERSE SUSCEPTIBILITY AT Tc (magnitudes)")
show("ferroelectric, isothermal", slope_t, "m/(F K)")
show("ferroelectric, adiabatic", slope_s, "m/(F K)")
show("added term Tc a0^3/(b C_P)", slope_formula - 2 * A0, "m/(F K)")
show("adiabatic/isothermal slope ratio", slope_s / slope_t, "")
show("paraelectric, isothermal", para_t, "m/(F K)")
show("paraelectric, adiabatic", para_s, "m/(F K)")
show("adiabatic ferro/para slope ratio", slope_s / para_s, "")
show("slope if C_E is wrongly used", slope_wrong, "m/(F K)")
print("STATE BELOW Tc AT THE CHOSEN DISTANCE")
show("spontaneous polarization", 100 * P0, "uC/cm2")
show("isothermal inverse susceptibility", X_T, "m/F")
show("adiabatic inverse susceptibility", X_S, "m/F")
show("isothermal chi/epsilon_0", 1 / (epsilon_0 * X_T), "")
show("adiabatic chi/epsilon_0", 1 / (epsilon_0 * X_S), "")
show("zero-field heat capacity C_E", C_E / 1e6, "J/(cm^3 K)")
show("polarization change by probe", 100 * dP, "uC/cm2")
show("temperature change by probe", 1e3 * dT, "mK")
show("field share due to temperature", 100 * thermal_field / PROBE, "%")
print("BIASED STATE ABOVE Tc AT THE SAME DISTANCE")
show("bias field", BIAS / 100, "V/cm")
show("polarization", 100 * P_b, "uC/cm2")
show("adiabatic stiffening", 100 * (xb_s / xb_t - 1), "%")
print("NEGLECTED EFFECTS")
show("sixth-order coefficient", GAMMA, "J m^9/C^6")
for tau, (change_t, change_s) in sextic_change.items():
    show(f"sextic change of X_T, {tau} K below Tc", change_t, "%", 3)
    show(f"sextic change of X_S, {tau} K below Tc", change_s, "%", 3)
show("probe nonlinearity", 100 * nonlinearity, "%", 3)
show("thermal conductivity", KAPPA, "W/(m K)")
for freq, frac in ((LOW_FREQ, frac_low), (FREQ, frac_high)):
    show(f"in-phase adiabatic fraction, {freq} Hz", frac.real, "")
    show(f"out-of-phase fraction, {freq} Hz", frac.imag, "")
show("dead layer thickness", DEAD * 1e9, "nm")
show("dead layer relative permittivity", EPS_DEAD, "")
show("dead layer offset", dead_offset, "m/F")
show("dead layer offset / X_S", 100 * dead_offset / X_S, "%", 3)
show("gradient coefficient", GRADIENT, "J m^3/C^2")
show("background relative permittivity", EPS_BACK, "")
show("cutoff length", CELL * 1e9, "nm")
show(f"fluctuation slope loss at fixed k_B T, {OFFSET} K above", 100 * loss_near, "%", 3)
show("fluctuation slope loss at fixed k_B T, 1 K above", 100 * loss_far, "%", 3)
print("success")
```

Output:

```
INPUTS (rough values, Sn2P2S6 regime)
Tc: 337 K
a0: 1.6e+06 m/(F K)
b: 7.4e+08 J m^5/C^4
C_P at constant polarization: 1.8 J/(cm^3 K)
distance from Tc: 0.1 K
probe field: 0.1 V/cm
crystal thickness: 1 mm
SLOPES OF INVERSE SUSCEPTIBILITY AT Tc (magnitudes)
ferroelectric, isothermal: 3.2e+06 m/(F K)
ferroelectric, adiabatic: 4.236e+06 m/(F K)
added term Tc a0^3/(b C_P): 1.036e+06 m/(F K)
adiabatic/isothermal slope ratio: 1.324
paraelectric, isothermal: 1.6e+06 m/(F K)
paraelectric, adiabatic: 1.6e+06 m/(F K)
adiabatic ferro/para slope ratio: 2.648
slope if C_E is wrongly used: 3.983e+06 m/(F K)
STATE BELOW Tc AT THE CHOSEN DISTANCE
spontaneous polarization: 1.47 uC/cm2
isothermal inverse susceptibility: 3.2e+05 m/F
adiabatic inverse susceptibility: 4.236e+05 m/F
isothermal chi/epsilon_0: 3.529e+05
adiabatic chi/epsilon_0: 2.666e+05
zero-field heat capacity C_E: 2.383 J/(cm^3 K)
polarization change by probe: 0.002361 uC/cm2
temperature change by probe: 0.104 mK
field share due to temperature: 24.48 %
BIASED STATE ABOVE Tc AT THE SAME DISTANCE
bias field: 10 V/cm
polarization: 0.5486 uC/cm2
adiabatic stiffening: 6.362 %
NEGLECTED EFFECTS
sixth-order coefficient: 3.5e+10 J m^9/C^6
sextic change of X_T, 0.1 K below Tc: 1 %
sextic change of X_S, 0.1 K below Tc: 0.512 %
sextic change of X_T, 1.0 K below Tc: 8.55 %
sextic change of X_S, 1.0 K below Tc: 4.38 %
probe nonlinearity: 0.241 %
thermal conductivity: 0.5 W/(m K)
in-phase adiabatic fraction, 0.01 Hz: 0.0004261
out-of-phase fraction, 0.01 Hz: 0.01884
in-phase adiabatic fraction, 1000.0 Hz: 0.9906
out-of-phase fraction, 1000.0 Hz: 0.009403
dead layer thickness: 1 nm
dead layer relative permittivity: 10
dead layer offset: 1.129e+04 m/F
dead layer offset / X_S: 2.67 %
gradient coefficient: 1e-10 J m^3/C^2
background relative permittivity: 10
cutoff length: 0.7 nm
fluctuation slope loss at fixed k_B T, 0.1 K above: 1.7 %
fluctuation slope loss at fixed k_B T, 1 K above: 1.26 %
success
```
